# Indirect Auger recombination in nitrides despite a large direct threshold

## What symmetry fixes

In an eeh Auger event two conduction electrons and a hole meet. One electron fills the hole, and the other takes up the released energy. In a perfect crystal, translation symmetry conserves the total wavevector, up to reciprocal-lattice vectors, which the parabolic model leaves out. For parabolic bands with electron mass $m_e$, hole mass $m_h$ and gap $E_g$, the only energy available to set a threshold is $E_g$: no energy can be formed from $\hbar$, $m_e$ and $m_h$ alone. The kinetic energy the carriers must bring is therefore $E_gf(m_e/m_h)$.

To find $f$, let $\mathbf k_1,\mathbf k_2$ be the electron wavevectors, $\mathbf k_h$ that of the hole, and $\mathbf K$ their sum. At fixed $\mathbf K$ the kinetic energy is least when all three velocities are equal, so that each carrier takes a share of $\mathbf K$ proportional to its mass:

$$T=\frac{\hbar^2K^2}{2M},\qquad M=2m_e+m_h .$$

The final electron carries all of $\mathbf K$, so $\hbar^2K^2/2m_e=E_g+T$. The left side is $(M/m_e)T$, hence

$$E_{\rm act}=\frac{E_g}{M/m_e-1}=E_g\frac{m_e}{m_e+m_h}.$$

A wide gap thus makes the direct process rare for nondegenerate carriers. It is false to infer that Auger loss as a whole is weak, because the threshold rests on conservation of the carriers' wavevector. Alloy disorder breaks that conservation, and a phonon can carry the missing wavevector.

## A counter-example: the model

Take rough parameters in the regime of a blue InGaN emitter: $E_g=2.7$ eV, $m_e=0.20m_0$, $m_h=1.5m_0$, and equal electron and hole densities $n=p=10^{19}$ cm$^{-3}$ at 300 K, where $kT=0.02585$ eV. Then

$$E_{\rm act}=2.7\times\frac{0.20}{1.70}=0.318\ {\rm eV},\qquad e^{-E_{\rm act}/kT}=4.6\times10^{-6}.$$

The conduction edge is the zero of energy and the valence top lies at $-E_g$. One conduction and one valence band, each with two spins, are built from edge functions $S$ and $P$:

$$|c\mathbf k\rangle=\cos\theta\,S+\sin\theta\,P,\qquad |v\mathbf k\rangle=-\sin\theta\,S+\cos\theta\,P,$$

times a plane wave, with $\tan2\theta=2\mathbf k\cdot\mathbf d$. Here $\mathbf d=\hbar\mathbf p/(m_0E_g)$, and $p^2=m_0E_P/2$ defines $E_P$. With $E_P=15$ eV, $d=0.28$ nm. The mixing angle uses the constant splitting $E_g$, while the energies are kept parabolic. Overlaps follow by multiplication:

$$\langle v\mathbf k_a|c\mathbf k_b\rangle=\sin(\theta_b-\theta_a),\qquad \langle c\mathbf k_a|c\mathbf k_b\rangle=\cos(\theta_b-\theta_a).$$

The Coulomb matrix element in volume $V$ is $W(Q)/V$, with $W=e^2/[\varepsilon_0\varepsilon_\infty(Q^2+\lambda^2)]$, $\varepsilon_\infty=5.5$ and carrier-screening wavevector $\lambda$. The example takes $\lambda=0$, since the energy transferred is near $E_g$, far above the electron plasma energy of 0.11 eV.

**Spin count.** The recombination rate per volume is $Cn^2p$. There are $(nV/2)^2$ electron pairs of opposite spin, and either member may fill a hole of its own spin, of which there are $pV/2$. The product, with both choices, is $n^2pV^3/4$. Same-spin pairs number $2\times\frac12(nV/2)^2$; with $pV/2$ holes they give the weight $n^2pV^3/8$ and the amplitude $M_d-M_x$, where $M_x$ has the electrons interchanged. This difference vanishes when $\mathbf k_1=\mathbf k_2$.

## The direct coefficient

For Boltzmann carriers the energy condition must be averaged. Write the kinetic energy as $X+\epsilon$, with $X=\hbar^2K^2/2M$ and $\epsilon$ the energy of relative motion. These have three and six quadratic degrees of freedom, so their probability densities are

$$g(X)=\frac{2\sqrt X\,e^{-X/kT}}{\sqrt\pi(kT)^{3/2}},\qquad f(\epsilon)=\frac{\epsilon^2e^{-\epsilon/kT}}{2(kT)^3}.$$

Since the final energy is $(M/m_e)X$, energy conservation reads $E_g+\epsilon-rX=0$, with $r=M/m_e-1=8.5$. Integrating the delta function over $X$ gives

$$J=\frac1r\int_0^\infty d\epsilon\,f(\epsilon)\,g\!\left(\frac{E_g+\epsilon}{r}\right).$$

The mean $\epsilon$ is a few $kT$, much less than $E_g$, so it may be dropped in the square root but not in the exponential. The remaining integral is $(1+1/r)^{-3}$:

$$J\simeq\frac{2}{\sqrt\pi\,r\,kT}\sqrt{\frac{E_{\rm act}}{kT}}\;\frac{e^{-E_{\rm act}/kT}}{(1+1/r)^3}.$$

This gives $5.9\times10^{-5}$ eV$^{-1}$; quadrature over the wavevectors gives $6.0\times10^{-5}$ eV$^{-1}$.

With the matrix element fixed at its threshold value, the opposite-spin coefficient is

$$C_{\rm dir}=\frac{2\pi}{\hbar}\,\frac14\,W(Q)^2\,\overline{I^2}\,J,\qquad Q=K\frac{m_e+m_h}{M},$$

where $\overline{I^2}$ is the direction average of the squared product of the two overlaps. The result is $1.3\times10^{-33}$ cm$^6$/s.

At this density the electrons are degenerate, with chemical potential 0.077 eV. Their Fermi distribution places more weight at larger wavevectors and raises the value to $4.0\times10^{-33}$ cm$^6$/s, with the holes still treated as Boltzmann carriers. Same-spin pairs could at most triple it if the matrix elements keep their threshold size, because $|M_d-M_x|^2\le2|M_d|^2+2|M_x|^2$.

## The indirect amplitude

Now put all three carriers at the band edges. The spin-up electron must go from $0$ to $\mathbf k'$, and a scatterer supplies $\mathbf k'$. Let it shift the $S$ and $P$ energies by $sU_c$ and $sU_v$, where $s$ is its Fourier amplitude. Let $w=+\hbar\omega$ for phonon emission, $-\hbar\omega$ for absorption and $0$ for static disorder. With $E_c,E_h$ the electron and hole energies at $k'$, energy conservation is $E_c=E_g-w$.

If the scatterer acts on the spin-up electron, the Coulomb step has $Q=0$ and the factor $\langle v0|c0\rangle=0$. For screened interaction these paths vanish. In the other four, the Coulomb step contributes the common factor $W(k')\cos\theta/V$, with $\theta=\theta(\mathbf k')$. The spin-down steps are:

1. The scatterer moves a valence electron from $-\mathbf k'$ into the hole at 0; the conduction electron then fills $-\mathbf k'$. The product is $sU_v\cos\theta\sin\theta$ and the intermediate excess energy is $E_h+w$.
2. The Coulomb step sends the conduction electron to $-\mathbf k'$; the scatterer takes it to the hole. The product is $-sU_v\sin\theta\cos\theta$, the excess $2E_c=E_g+E_c-w$.
3. The scatterer sends the conduction electron to $\mathbf k'$; it then fills the hole. The product is $sU_c\cos\theta\sin\theta$, the excess $E_c+w$.
4. The Coulomb step moves a valence electron from $\mathbf k'$ into the hole; the scatterer drops the conduction electron into the vacancy. The product is $-sU_c\sin\theta\cos\theta$, the excess $E_c+E_h=E_g+E_h-w$.

Second-order perturbation theory gives minus the product over the excess. Paths 1 and 4 carry another minus sign, because two electrons have exchanged roles. The sum is

$$M_{\rm ind}=\frac{W(k')}{V}\,s\,\sin\theta\cos^2\theta\;\mathcal B,$$

$$\mathcal B=U_v\!\left[\frac1{E_h+w}+\frac1{E_g+E_c-w}\right]-U_c\!\left[\frac1{E_c+w}+\frac1{E_g+E_h-w}\right].$$

A sum over antisymmetric many-electron states at $E_h=0.36$ eV and $\theta=0.43$ reproduced this for disorder and for emission and absorption of a 0.09 eV phonon, with largest relative error $2\times10^{-15}$.

The direction average of $\sin^2\theta\cos^4\theta$ remains. With $c=\cos2\theta=(1+a^2\mu^2)^{-1/2}$, $a=2k'd$ and $\mu$ the cosine between $\mathbf k'$ and $\mathbf d$, the integrand is $(1-c)(1+c)^2/8=(1+c-c^2-c^3)/8$. Integrating each power over $0<\mu<1$ gives

$$G=\frac18\left[1+\frac{\operatorname{arsinh}a}{a}-\frac{\arctan a}{a}-\frac1{\sqrt{1+a^2}}\right].$$

The density of final states per spin and volume is $D=m_ek'/(2\pi^2\hbar^2)$. Defining $\mathcal S=V\langle|s|^2\rangle$, the golden rule with opposite-spin weight $1/4$ gives

$$C_{\rm edge}=\frac{\pi}{2\hbar}\,D\,W(k')^2\,G\,\mathcal S\,\mathcal B^2 .$$

No thermal activation factor appears.

## Numbers for disorder and phonons

For a random alloy with $N$ cation cells, $s=N^{-1}\sum_i\delta_ie^{-i\mathbf k'\cdot\mathbf R_i}$. Independent occupations have variance $x(1-x)$, so $\langle|s|^2\rangle=x(1-x)/N$ and $\mathcal S=x(1-x)\Omega_0$, with $\Omega_0$ the volume per cation. Take $x=0.15$, $\Omega_0=0.024$ nm$^3$, $U_c=-2.2$ eV and $U_v=0.6$ eV. With $w=0$, $k'=3.77$ nm$^{-1}$ and $E_h=E_gm_e/m_h=0.36$ eV, so

$$\mathcal B=0.6\left(\frac1{0.36}+\frac1{5.40}\right)+2.2\left(\frac1{2.70}+\frac1{3.06}\right)=3.31.$$

The first term, from virtual scattering of the hole, supplies half of $\mathcal B$: a heavy hole reaches large wavevector at low energy cost. The other factors are $D=0.501$ eV$^{-1}$nm$^{-3}$, $W=0.232$ eV nm$^3$, $G=0.0930$ and $\mathcal S=0.00306$ nm$^3$. With $\pi/2\hbar=2.39\times10^{15}$ eV$^{-1}$s$^{-1}$,

$$C_{\rm edge}=2.39\times10^{15}(0.501)(0.232)^2(0.0930)(0.00306)(3.31)^2\ {\rm nm^6/s},$$

or $2.0\times10^{-31}$ cm$^6$/s.

A polar optical phonon shifts both bands equally, so $U_c=U_v=1$ and $s$ is its coupling $g_q$ in energy units. To fix $g_q$, consider two static charges. Exchange of the phonon adds $-2|g_q|^2/\hbar\omega$ to their interaction, and this must turn screening by $\varepsilon_\infty$ into screening by the static constant $\varepsilon_s$. Hence

$$V|g_q|^2=\frac{e^2\hbar\omega}{2\varepsilon_0q^2}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

Emission is multiplied by $N_\omega+1$ and absorption by $N_\omega$, the phonon occupation. With $\hbar\omega=0.09$ eV, $\varepsilon_s=9.5$ and $N_\omega=0.032$, the band-edge coefficients are $9.1\times10^{-32}$ and $7.2\times10^{-33}$ cm$^6$/s. Phonon and disorder rates add without interference because their final lattice states differ.

## Finite carrier wavevectors

For unscreened interaction the paths omitted above need care. If recombination transfers a small $\mathbf Q$ to the spin-up electron, $W\propto1/Q^2$ and the recombination overlap is proportional to $Q$. For intraband static scattering, the two time orders have the denominators

$$\frac1{E_c(k')-E_c(Q)}-\frac1{E_c(\mathbf k'-\mathbf Q)}\simeq-\frac{\hbar^2\mathbf k'\cdot\mathbf Q}{m_eE_c^2}.$$

They cancel at $Q=0$, but the remainder, like the first-order change of the matrix elements and the interband paths, supplies another factor $Q$, so the whole contribution stays finite, even as the carriers approach the band edges. The band-edge values above, which take $\lambda=0$, count only the four surviving paths and leave this contribution out; they are therefore not the low-temperature limit of the unscreened rate. For disorder that limit is about $4.5\times10^{-31}$ cm$^6$/s, more than twice the four-path value.

A thermal sum therefore used Fermi-distributed carriers and changed each of the four orbitals to first order,

$$|i\rangle\to|i\rangle+\sum_m\frac{|m\rangle\langle m|U|i\rangle}{E_i\mp w-E_m},$$

with the upper sign for initial and the lower for final orbitals. It includes small-$Q$ and same-spin terms. Denominators $z$ were broadened as $1/z\to z/(z^2+\gamma^2)$, with $\gamma=0.02$ eV. At 300 K, in units of $10^{-31}$ cm$^6$/s, the results are 5.1 for disorder, 1.4 for emission and about 0.3 for absorption, in total

$$C_{\rm ind}=6.8\times10^{-31}\ {\rm cm^6/s}.$$

This is 2.3 times the band-edge total. In the same units, the large-$Q$ paths for opposite spins give about 4.4 with thermal carriers, the small-$Q$ paths raise this to about 6.4, and same-spin pairs to 6.8. The sum is sampled at random and is uncertain by about 1%. Doubling $\gamma$ lowers the total by 4%; halving it raises the total by about 4%, and at $\gamma=0.005$ eV it is about 9% higher.

The indirect coefficient is about 170 times the degenerate direct estimate for opposite spins, which keeps the matrix element at its threshold value. With Fermi-distributed holes, the wavevector-dependent matrix element and same-spin pairs included, the direct coefficient is $5.0\times10^{-33}$ cm$^6$/s and the ratio about 140. At fixed density, heating to 400 K raises the indirect coefficient by about 28%, with a sampling uncertainty of some 3 percentage points, while the Boltzmann direct coefficient rises fourteenfold.

## Is the loss strong?

This requires the radiative rate. The coupling is $(e/m_0)\mathbf A\cdot\mathbf p$. For refractive index $n_r=\sqrt{\varepsilon_\infty}$, a photon mode has squared field amplitude $\hbar/(2\varepsilon_0n_r^2\omega V)$, now with $\hbar\omega=E_g$. The mode density per polarization, frequency and solid angle is $Vn_r^3\omega^2/(8\pi^3c^3)$. The polarization sum gives $p^2\sin^2\vartheta$, whose angular integral is $8\pi p^2/3$. The golden rule yields

$$\Gamma=\frac{n_re^2\omega p^2}{3\pi\varepsilon_0\hbar m_0^2c^3}=\frac{n_re^2\omega E_P}{6\pi\varepsilon_0\hbar m_0c^3}.$$

Optical transitions are vertical and conserve spin, so

$$B=\frac{\Gamma}{n^2}\,2\int\frac{d^3k}{(2\pi)^3}f_e(k)f_h(k)=2.0\times10^{-11}\ {\rm cm^3/s}.$$

At $10^{19}$ cm$^{-3}$ the rates per carrier are $Bn=2.0\times10^8$ s$^{-1}$ and $C_{\rm ind}n^2=6.8\times10^7$ s$^{-1}$. Counting these two channels alone,

$$\frac{C_{\rm ind}n^2}{Bn+C_{\rm ind}n^2}=\frac{0.676}{1.978+0.676}=25\%.$$

With direct Auger in place of indirect the fraction would be 0.2% to 0.25%. The inference from a large threshold to negligible loss fails in this model by two orders of magnitude.

## The general statement and its proof

**Statement.** Consider Boltzmann carriers in the two-band model, with $\lambda>0$ fixed, to second order in the scatterer and Coulomb interaction combined, and with broadened resonances. As $T\to0$ at fixed band parameters, $C_{\rm dir}\to0$ with the activation factor $e^{-E_{\rm act}/kT}$. If static disorder or phonon emission has $\mathcal S\mathcal B^2>0$ at $k'$, with the broadened denominators used in $\mathcal B$, the corresponding indirect coefficient tends to a positive constant.

**Proof.** Screening bounds the direct matrix element, so $C_{\rm dir}$ is at most a constant times $J$. The formula for $J$ varies as $T^{-3/2}e^{-E_{\rm act}/kT}$ and vanishes.

For the indirect process, the denominators of the four surviving paths at zero carrier wavevector are $E_h+w$, $E_g+E_c-w$, $E_c+w$ and $E_g+E_h-w$. All are positive for $w\ge0$, since $E_c=E_g-w>0$. In the paths that vanish through $\langle v0|c0\rangle=0$, the denominators are also nonzero, because the final electron lies far above the conduction edge. The squared amplitude is therefore continuous in a neighbourhood of zero carrier wavevector. Boltzmann carriers concentrate there, with typical wavevectors proportional to $\sqrt T$. Outside it their weight is exponentially small, while broadening keeps the integrand from growing faster than a power of the wavevectors. For a polar phonon the factor $\mathcal S\propto1/q^2$ does not spoil this: both bands shift equally, so as $q\to0$ the two time orders cancel and the amplitude vanishes in proportion to $q$. The average therefore tends to its band-edge value, which is $C_{\rm edge}$ with the broadened denominators in $\mathcal B$. This value is positive by assumption. ∎

For $\lambda=1$ nm$^{-1}$ and nearly zero carrier wavevectors, the full orbital sum for disorder was 0.999 times the closed formula.

The condition on $\mathcal B$ matters. For static disorder with $U_c=U_v=U$ and equal masses, $E_h=E_c=E_g$, and

$$\mathcal B=U\left(\frac1{E_g}+\frac1{2E_g}-\frac1{E_g}-\frac1{2E_g}\right)=0.$$

The band-edge process then disappears by interference. In the opposite limit, $m_h\gg m_e$, $E_h$ becomes small and the hole path grows. For static disorder the band-edge formula fails once $E_h$ is comparable with the broadening or with the thermal spread of the denominators. Phonon absorption has no direct threshold either, but it vanishes on cooling through $N_\omega$.

## Relation to a real emitter

Auger coefficients inferred for InGaN emitters are very roughly $10^{-31}$ to $10^{-30}$ cm$^6$/s, so the model lies in that range; its rough inputs do not support closer agreement. The parabolic final state is a weak point. With the form $E(1+\alpha E)=\hbar^2k^2/2m_e$ and $\alpha=(1-m_e/m_0)^2/E_g$, the direct activation energy rises to 0.62 eV (0.626 eV if only the final electron is made nonparabolic), while the band-edge disorder coefficient falls by 24%. The thermal total is more sensitive: it falls by about 41%, to $4.0\times10^{-31}$ cm$^6$/s, and the loss fraction to about 17%. Static screening in the Debye form, which overstates the screening by degenerate electrons, would, with electrons and holes both screening, lower the band-edge disorder coefficient by 28% and the thermal total, with its small-$Q$ paths, by about 45%, leaving a loss fraction near 16%. Higher conduction bands, omitted here, could open other direct channels. Real devices also use quantum wells, whose internal fields separate electrons and holes. If this multiplied $B$ and $C$ by the same factor, the loss fraction at fixed density would stay at 25%; if it halved $B$ alone, the fraction would be 41%. Processes with two holes and one electron, acoustic phonons and defect recombination are also absent, so 25% is a model estimate rather than a device efficiency. The remaining values are in the numerical output.

## Calculated quantities

```
Gap: 2.7 eV
Electron mass: 0.2 m0
Hole mass: 1.5 m0
Interband energy E_P: 15 eV
High-frequency dielectric constant: 5.5
Static dielectric constant: 9.5
Optical phonon energy: 0.09 eV
Indium fraction: 0.15
Volume per cation: 0.024 nm^3
Conduction disorder shift Uc: -2.2 eV
Valence disorder shift Uv: 0.6 eV
Electron and hole density: 1e+19 cm^-3
Room temperature: 300 K
Hot temperature: 400 K
Thermal energy at 300 K: 0.02585 eV
Direct activation energy: 0.3176 eV
Activation factor at 300 K: 4.611e-06
Direct J, Boltzmann formula: 5.945e-05 1/eV
Direct J, Boltzmann quadrature: 6.02e-05 1/eV
Direct J, degenerate electrons: 0.0001784 1/eV
Direct C, Boltzmann, 300 K: 1.34e-33 cm^6/s
Direct C, Boltzmann, 400 K: 1.878e-32 cm^6/s
Direct C, degenerate, 300 K: 4.021e-33 cm^6/s
Final wavevector k': 3.765 1/nm
Hole energy at k': 0.36 eV
Mixing length d: 0.28 nm
Angular factor G: 0.09296
Hole-path share of alloy amplitude: 0.5033
Phonon occupation at 300 K: 0.03174
Band-edge C, alloy: 2.008e-31 cm^6/s
Band-edge C, phonon emission: 9.131e-32 cm^6/s
Band-edge C, phonon absorption: 7.173e-33 cm^6/s
Thermal C, alloy: 5.109e-31 cm^6/s
Thermal C, phonon emission: 1.384e-31 cm^6/s
Thermal C, phonon absorption: 2.655e-32 cm^6/s
Total indirect C, 300 K: 6.759e-31 cm^6/s
Total indirect C, 400 K: 8.618e-31 cm^6/s
Indirect / degenerate direct C: 168.1
Thermal / band-edge indirect C: 2.258
C ratio, broadening 0.04 / 0.02 eV: 0.9605
Radiative B, dilute limit: 2.47e-11 cm^3/s
Radiative B at stated density: 1.978e-11 cm^3/s
Radiative rate Bn: 1.978e+08 1/s
Indirect Auger rate Cn^2: 6.759e+07 1/s
Indirect Auger loss fraction: 25.47 %
Loss fraction if only direct Auger: 0.2029 %
Electron chemical potential: 0.07711 eV
Nonparabolic activation energy: 0.6262 eV
Nonparabolic / parabolic alloy C: 0.7612
Statically screened / unscreened alloy C: 0.7187
Electron plasma energy: 0.112 eV
Largest Fock-space relative error: 1.998e-15
Ring exact / formula, x=0.15: 1.002
Ring exact / random-alloy law, x=0.15: 0.9948
Ring exact / random-alloy law, x=0.50: 0.9974
Cold full / closed C, alloy: 0.9987
```
